# Radiative relaxation time of a thin wafer under constant heating

## Definitions and conventions

A wafer of thickness \(d\) and volumetric heat capacity \(C\) radiates from both faces. Its temperature is \(T\), and each face has total hemispherical emissivity \(e\): the emitted flux divided by that of a black surface at the same temperature, taken over all photon energies and outward directions. A source illuminates the wafer with flux \(I\), of which a fraction \(a\), the absorptance, is absorbed. If both faces are lit, \(aI\) stands for the total absorbed power per unit wafer area.

The algebra uses atomic units with \(k_B=1\). Then \(\hbar=1\), temperature is an energy, \(C\) is an inverse volume (the number of \(k_B\) per unit volume), and the speed of light \(c\) is the inverse fine-structure constant. The letter \(e\) always means emissivity, and exponentials are written \(\exp\). Microscopic inputs are given in eV and angstrom, wafer-scale quantities in engineering units.

The result concerns a small deviation \(\delta\) from a steady temperature \(T_0\) while the source stays constant:

\[
\delta(t)=\delta(0)\exp(-t/\tau),\qquad \tau=\frac{Cd}{8e\sigma T_0^3}.
\]

Its conditions enter below, where each is first needed.

## Simplest case: one black face

Photon states have two polarisations and density \(4\pi q^2dq/(2\pi)^3\) per unit volume for each, where \(q=\omega/c\) is the wavenumber. The number of states per volume in \(d\omega\) is therefore \(\omega^2d\omega/(\pi^2c^3)\). Each holds the mean energy \(\omega/[\exp(\omega/T)-1]\), so the energy density per unit \(\omega\) is

\[
w(\omega)=\frac{\omega^3}{\pi^2c^3}\,\frac{1}{\exp(\omega/T)-1}.
\]

The flux through a surface counts the outward hemisphere, weighted by the cosine of the angle to the normal:

\[
\frac{c}{4\pi}\int_0^{2\pi}d\phi\int_0^{\pi/2}\cos\vartheta\,\sin\vartheta\,d\vartheta=\frac c4 .
\]

Multiplying \(w\) by \(c/4\) and setting \(y=\omega/T\) gives the black flux

\[
M=\frac{T^4}{4\pi^2c^2}\int_0^\infty\frac{y^3\,dy}{\exp(y)-1}.
\]

Expanding the denominator in powers of \(\exp(-y)\) turns the integral into \(\sum_{n\ge1}6/n^4=\pi^4/15\). Hence

\[
M=\sigma T^4,\qquad \sigma=\frac{\pi^2}{60c^2}.
\]

## Two faces and a small deviation

Suppose first that the temperature is uniform through the thickness, the faces are opaque and grey (the emissivity has the same value at all photon energies and temperatures, so \(e\) and \(a\) are constant), and no emitted light returns. Energy conservation per unit wafer area reads

\[
Cd\,\frac{dT}{dt}=aI-2e\sigma T^4 .
\]

The factor 2 counts the faces. At the steady temperature the right side vanishes, so \(aI=2e\sigma T_0^4\). Put \(T=T_0+\delta\) and use \((T_0+\delta)^4=T_0^4+4T_0^3\delta+O(\delta^2)\). The constant terms cancel:

\[
Cd\,\frac{d\delta}{dt}=-2e\sigma\,(4T_0^3)\,\delta=-8e\sigma T_0^3\,\delta .
\]

The 8 is thus two faces times the power four, and the minus sign makes the deviation decay. With \(\sigma\) inserted,

\[
\tau=\frac{Cd}{8eT_0^3}\,\frac{60c^2}{\pi^2}=\frac{15c^2Cd}{2\pi^2eT_0^3}.
\]

If \(C\) varies with temperature, its value at \(T_0\) is the one to use. The term \((dC/dT)\,\delta\,(d\delta/dt)\) is of second order, because \(d\delta/dt\) is itself proportional to \(\delta\). Constant radiation from the surroundings adds to \(aI\) and leaves the decay rate at given \(T_0\) unchanged. If the two emissivities differ, their sum replaces \(2e\), so \(e\) is their mean.

**Numbers.** Take a free-standing GaN wafer in vacuum, with an absorbing coating on its back that makes it opaque. Rough typical values are \(T_0=1000\) K, \(d=400\) µm and mean emissivity 0.5. The wurtzite cell, with rough edges 3.2 and 5.2 angstrom, has volume \((\sqrt3/2)(3.2)^2(5.2)=46.11\) angstrom³ and holds four atoms. Each atom has three vibrational modes, each contributing \(k_B\) classically:

\[
C_{\rm cl}=\frac{12}{46.11}=0.2602\ k_B/\text{angstrom}^3 .
\]

Quantum statistics lower this slightly. A mode of energy \(yT\) has heat capacity \(y^2\exp(y)/[\exp(y)-1]^2\approx1-y^2/12\). In the Debye model the mode density grows as \(y^2\) up to \(x_D\), so the mean of \(y^2\) is \(3x_D^2/5\) and the reduction factor is about \(1-x_D^2/20\). A rough Debye energy of 0.060 eV and a thermal energy of 0.08617 eV give \(x_D=0.696\) and a factor 0.976. The full Debye integral gives 0.9762, hence \(C=0.2540\ k_B\)/angstrom³.

For the whole thickness this is 0.1403 J/(cm² K). The loss slope of both faces is

\[
8(0.5)(5.67\times10^{-12})(1000)^3=0.02268\ \text{W/(cm}^2\,\text{K)},
\]

and therefore

\[
\tau=\frac{0.1403}{0.02268}\ \text{s}\approx6.19\ \text{s}=2.56\times10^{17}\ \text{atomic units of time}.
\]

As a test, the nonlinear balance was integrated in time after a step of 0.01 K, with the emission summed over the Planck spectrum and the Debye heat capacity allowed to vary. The decay gave 6.185 s, in agreement with the formula. The rough inputs justify no more than "about 6 s"; the extra digits serve to compare calculations.

## When is the temperature uniform through the thickness?

Let the wafer conduct heat with conductivity \(k\), and let its faces have loss slopes \(h_1=4e_1\sigma T_0^3\) and \(h_2=4e_2\sigma T_0^3\). The slowest deviation has the form \(f(z)\exp(-\lambda t)\), with

\[
kf''=-C\lambda f,\qquad kf'(0)=h_1f(0),\qquad -kf'(d)=h_2f(d).
\]

For large \(k\), \(f\) is nearly constant. Normalise \(f(0)=1\) and put the leading rate \(\lambda_0=(h_1+h_2)/(Cd)\) on the right of the heat equation. One integration from the first face gives

\[
kf'(z)=h_1-(h_1+h_2)\frac zd .
\]

A second integration gives the far-face value and the mean:

\[
f(d)=1+\frac{d(h_1-h_2)}{2k},\qquad
\bar f=1+\frac{d(2h_1-h_2)}{6k}.
\]

The heat equation integrated over the whole thickness states that stored heat is lost through the faces: \(Cd\lambda\bar f=h_1+h_2f(d)\). Solving for \(1/\lambda\) to first order in \(1/k\),

\[
\frac1\lambda=\frac{Cd}{h_1+h_2}\left[1+\frac{d(2h_1-h_2)}{6k}-\frac{d\,h_2(h_1-h_2)}{2k(h_1+h_2)}\right].
\]

Over the common denominator \(6k(h_1+h_2)\), the two corrections have numerator \(d\,[(2h_1-h_2)(h_1+h_2)-3h_2(h_1-h_2)]=2d(h_1^2-h_1h_2+h_2^2)\). The fractional rise of the relaxation time is

\[
\frac{d(h_1^2-h_1h_2+h_2^2)}{3k(h_1+h_2)},
\]

which becomes \(hd/(6k)\) for equal faces. "Thin" therefore means \(hd/k\ll1\).

This correction was tested where it is visible, at \(h_1d/k=0.05\), for \(h_2=h_1\) and \(h_2=h_1/2\). The formula gives a rise of 0.0083 in both cases. The slowest eigenvalue of the discretised heat equation agreed to within 3% of that rise. For the GaN example, with a rough conductivity of 0.5 W/(cm K), the rise is only \(1.5\times10^{-4}\).

## Emissivity and absorptance that vary with temperature

Now let \(e\) and \(a\) depend on \(T\), with \(I\) still constant. Linearising both sides of the balance gives

\[
Cd\,\frac{d\delta}{dt}=\left[I\frac{da}{dT}-2\sigma\frac{d(eT^4)}{dT}\right]_{T_0}\delta .
\]

Write \(n=d\ln e/d\ln T\) and \(m=d\ln a/d\ln T\) at \(T_0\). The first term is \(aIm/T_0=2e\sigma T_0^3m\) by the steady condition, and the second is \(2e\sigma T_0^3(4+n)\). Thus

\[
\frac1\tau=\frac{2e\sigma T_0^3}{Cd}\,(4+n-m).
\]

Constant optical properties return the factor 8. So do equal slopes \(n=m\), even when both properties vary. This cancellation is not guaranteed by the equality of emissivity and absorptance at each photon energy, because the spectrum of the source stays fixed while the thermal spectrum that weights the emissivity shifts with the wafer temperature. The cut-off model below has \(m=0\) and \(n\ne0\) for any fixed source spectrum, even that of a black body at \(T_0\). If \(m>4+n\), the rate is negative and the deviation grows: absorption then rises faster than emission, and the steady state is unstable.

The law was tested with \(n=0.8\) and \(m=0,\,-0.5,\,0.8\), for which the bracket is 4.8, 5.3 and 4. The decay times of the nonlinear balance agreed with it to one part in \(10^4\).

## Larger deviations and a heater switched off

Return to constant \(e\) and \(a\), and hold \(C\) fixed as well. With \(u=(T-T_0)/T_0\), the full balance is

\[
\frac{du}{dt}=-\frac{(1+u)^4-1}{4\tau}
=-\frac1\tau\left(u+\frac32u^2+u^3+\frac14u^4\right).
\]

The inverse of the last bracket is \(1/u-3/2+5u/4+\dots\). Integrating from \(u_0\) down to \(u_0/\exp(1)\) gives the time for the deviation to fall by that factor:

\[
\frac t\tau=1-\frac32u_0\left[1-\exp(-1)\right]+\frac58u_0^2\left[1-\exp(-2)\right]+\dots
\]

A hot deviation decays faster than a cold one because the emission curve steepens with temperature. For \(\pm50\) K, \(u_0=\pm0.05\): the linear correction is \(\mp0.0474\) and the quadratic one is \(+0.0014\). The predicted times are 5.90 s and 6.49 s, and direct integration of the balance gives the same values. Their average lies slightly above \(\tau\) because of the quadratic term.

Switching the heater off is a different problem, since the steady state itself disappears. If the source vanishes at once and both faces see cold surroundings,

\[
\frac{dT}{dt}=-\frac{2e\sigma T^4}{Cd}=-\frac{T^4}{4\tau T_0^3}.
\]

Here \(\tau\) is still the value at the starting temperature. Dividing by \(T^4\) and integrating,

\[
\frac1{T^3}=\frac1{T_0^3}\left(1+\frac{3t}{4\tau}\right),\qquad
T=T_0\left(1+\frac{3t}{4\tau}\right)^{-1/3}.
\]

The initial cooling rate is \(T_0/(4\tau)=40.4\) K/s, so the characteristic time \(T_0/|dT/dt|\) is \(4\tau\), about 25 s. After one \(\tau\) the wafer is at \(1000(1.75)^{-1/3}=830\) K, and numerical integration confirms this. The power law fails once radiation from the surroundings matters, as it does when a heater facing the wafer stays hot after its power is cut, or when the fall of \(C\) on cooling can no longer be ignored.

## A transparent wafer: the factor 8 fails

Without its coating, the wafer is not grey. A simple model lets it emit with constant emissivity \(e_b\) below a photon energy \(E_c\) and not at all above it. With \(x=E_c/T\), the flux from one face is

\[
M_b=\frac{e_bT^4}{4\pi^2c^2}F(x),\qquad F(x)=\int_0^x\frac{y^3\,dy}{\exp(y)-1}.
\]

The total emissivity is \(e=e_b\,15F(x)/\pi^4\). Since \(E_c\) is fixed, \(dx/dT=-x/T\), and the chain rule gives

\[
p\equiv\frac{d\ln M_b}{d\ln T}=4-\frac{xF'(x)}{F(x)}
=4-\frac{x^4}{[\exp(x)-1]F(x)} .
\]

This \(p\) is \(4+n\) of the general law. Two limits check it. For \(x\to\infty\) the last term vanishes and \(p=4\), the black-body power. For \(x\to0\), \(F\approx x^3/3\), so the last term tends to 3 and \(p=1\): each emitting mode then carries its classical energy \(T\).

Take \(E_c\) as twice a rough optical-phonon energy of 0.092 eV, hence 0.184 eV, and \(e_b=0.8\). At the same \(T_0=1000\) K, \(x=2.135\), the total emissivity is 0.166 and \(p=1.935\). If the source spectrum is fixed, the absorptance in this model is constant and \(m=0\). Inserting the low emissivity into the formula with the factor 8 would give 18.6 s. The correct time is

\[
\tau_b=18.6\times\frac4{1.935}\ \text{s}\approx38.5\ \text{s}.
\]

Integration of the nonlinear balance with the cut-off spectrum confirms this to one part in \(10^4\). In this model the bare wafer is slower for two separate reasons: it emits less, and its emissivity falls as it warms, which weakens the restoring loss.

## A heater that returns light

Let a large heater with emissivity \(e_h\) stand close to the back face, both surfaces being grey and diffuse, while the front faces a cold chamber. Of the flux \(e\sigma T^4\) leaving the back, the heater absorbs a fraction \(e_h\) at once. The rest returns to the wafer, where a fraction \(1-e\) is reflected towards the heater again. The sum over reflections is

\[
g=ee_h\sum_{j=0}^\infty[(1-e)(1-e_h)]^j
=\frac{ee_h}{e+e_h-ee_h}
=\frac1{1/e+1/e_h-1}.
\]

The expression is symmetric in the two surfaces, so the net flux to the wafer is \(g\sigma(T_h^4-T^4)\). With the heater temperature \(T_h\) held fixed, the loss slope of the back contains \(g\) in place of \(e\):

\[
\tau_h=\frac{Cd}{4(e+g)\sigma T_0^3}.
\]

For a black heater, \(g=e\) and the original formula returns. For \(e_h=0.8\), \(g=0.444\) and \(\tau_h=6.55\) s, a rise of 6%.

If the heater power is fixed instead, the heater warms when the wafer warms. Give the heater the same heat capacity per area as the wafer, and let it lose heat to the wafer alone. The steady wafer balance \(g(T_h^4-T_0^4)=eT_0^4\) gives \(T_h=T_0(1+e/g)^{1/4}=1207\) K. The linearised balances are

\[
\dot\delta=-A\delta+B\delta_h,\qquad \dot\delta_h=G\delta-B\delta_h,
\]

\[
A=\frac1{\tau_h},\qquad B=\frac{4g\sigma T_h^3}{Cd},\qquad G=\frac{4g\sigma T_0^3}{Cd}.
\]

Inserting \(\exp(-\lambda t)\) gives \((A-\lambda)(B-\lambda)=BG\), whose smaller root is

\[
\lambda=\frac12\left[A+B-\sqrt{(A-B)^2+4BG}\right].
\]

The rates are \(A=0.153\), \(B=0.126\) and \(G=0.072\) s⁻¹, and the slow time \(1/\lambda\) is 23.1 s. The late decay of the two nonlinear balances agrees. The larger root \(\lambda_f\) gives a fast time of 4.2 s. A deviation of the wafer alone starts with \(\dot\delta=-A\delta\), so the share of the slow mode is \((\lambda_f-A)/(\lambda_f-\lambda)=0.43\). With this heater, the same wafer thus relaxes in 6.5 s at fixed heater temperature, while at fixed heater power its decay has two rates and ends in a tail of 23 s. The second time also depends on the assumed heat capacity of the heater and grows with it.

## The real wafer and the pyrometer

The example lies in the regime of molecular-beam epitaxy of GaN, where a wafer can be heated by radiation in vacuum. The emissivity is its least certain input, and \(\tau\) varies as \(1/e\). An uncoated wafer with few free carriers is neither opaque nor grey: in the model above, its lower total emissivity and the smaller power \(p\) together move the result from 6 s to 38 s. That second value depends on a sharp emission edge and omits absorption by free carriers, so it applies at most to a nearly insulating wafer and does not predict a particular one. In an n-type wafer with some \(10^{18}\) electrons per cm³, free carriers can make this thickness nearly opaque to its thermal radiation; the bare wafer is then close to grey and can relax faster than the coated example.

Three further effects are small in vacuum (heat conducted into a wafer holder is not included):

- **Edge.** For a radius \(R=25\) mm, the edge area divided by that of both faces is \(2\pi Rd/(2\pi R^2)=d/R=0.016\). With equal emissivity it shortens \(\tau\) by about 1.6%.
- **Expansion.** At constant pressure the heat capacity per volume exceeds that at constant volume by \(\beta^2BT\), where \(\beta\) is the volume expansion coefficient and \(B\) here the bulk modulus. Rough values of \(1.5\times10^{-5}\) K⁻¹ and 200 GPa raise \(C\), and hence \(\tau\), by 1.3%.
- **Residual gas.** Nitrogen at \(10^{-5}\) Torr and 300 K, fully taking up translational and rotational heat at each impact (vibration is left out), adds \(1.4\times10^{-5}\) of the radiative loss slope.

Chemical vapour deposition is different, because its gas conducts. Let hydrogen with a rough conductivity of 0.004 W/(cm K) fill a 10 mm gap between each face and a wall of fixed temperature. It adds 0.004 W/(cm² K) per face to the radiative 0.01134, a fraction 0.353. At the same wafer temperature, \(\tau\) falls to \(6.185/1.353=4.57\) s. The vacuum formula is then 35% too long relative to this value, before any gas flow is considered.

A pyrometer can follow the decay. If its signal \(S(T)\) is smooth and comes from the wafer alone, then \(S-S(T_0)\approx(dS/dT)\,\delta\) for small \(\delta\), and the signal relaxes with the same \(\tau\). "Small" can be stricter here than in the heat balance: a signal proportional to \(\exp(-E/T)\), with \(E\) the detected photon energy, requires \(|\delta|\ll T_0^2/E\), which is about 66 K for \(E=1.3\) eV at 1000 K. The time constant needs no calibration of the signal's scale, but \(T_0\) must be known to interpret it. When the stated conditions hold and \(Cd\) is known, the mean emissivity follows as \(e=Cd/(8\sigma T_0^3\tau)\). A grey heater facing the back breaks these conditions: for the true value 0.5, the times 6.55 s and 23 s found above would give 0.47 and 0.13. A bare wafer of the kind modelled above emits nothing at 1.3 eV and would have to be followed below \(E_c\); for it, the same inversion would give \(0.166\times1.935/4=0.080\), about half the true total emissivity, because it assumes the factor 8.

The main inputs and results of the example are listed in the numerical output below.

## Calculated quantities

```
Wafer temperature: 1000 K
Wafer thickness: 400 um
Mean face emissivity: 0.5
GaN cell edge a: 3.2 angstrom
GaN cell edge c: 5.2 angstrom
Cell volume: 46.11 angstrom^3
Debye energy: 0.06 eV
Thermal energy k_B T: 0.08617 eV
Classical heat capacity: 0.2602 k_B/angstrom^3
Debye / classical heat capacity: 0.9762
Heat capacity used: 0.254 k_B/angstrom^3
Heat capacity per area: 0.1403 J/(cm2 K)
Stefan-Boltzmann constant: 5.67e-12 W/(cm2 K4)
Steady power, both faces: 5.67 W/cm2
Loss slope, both faces: 0.02268 W/(cm2 K)
tau, formula: 6.1851 s
tau, formula: 2.557e+17 atomic units of time
tau, nonlinear balance: 6.185 s
Fall time from +50 K: 5.9 s
Fall time from -50 K: 6.487 s
Heater off: initial cooling: 40.42 K/s
Heater off: temperature after tau: 829.8 K
Thermal conductivity: 0.5 W/(cm K)
Conduction: fractional rise of tau: 0.000151
Wafer radius: 25 mm
Edge area / face area: 0.016
Volume expansion coefficient: 1.5e-05 1/K
Bulk modulus: 200 GPa
Expansion: fractional rise of C: 0.013
Residual nitrogen pressure: 1e-05 Torr
Residual gas temperature: 300 K
Residual gas / radiation loss slope: 1.4e-05
Hydrogen conductivity: 0.004 W/(cm K)
Hydrogen gap at each face: 10 mm
Hydrogen / radiation loss slope: 0.353
tau with hydrogen: 4.57 s
Heater emissivity: 0.8
Wafer-heater exchange factor: 0.4444
tau, heater at fixed temperature: 6.549 s
Steady heater temperature: 1207 K
Slow time, heater at fixed power: 23.06 s
Optical-phonon energy: 0.092 eV
Bare wafer: emission edge: 0.184 eV
Bare wafer: edge / k_B T: 2.135
Bare wafer: in-band emissivity: 0.8
Bare wafer: total emissivity: 0.1662
Bare wafer: dlnM/dlnT: 1.935
Bare wafer: tau with factor 8: 18.6 s
Bare wafer: correct tau: 38.46 s
```
